# Hopping resistance from the first spanning cluster: union-find and its error: test program

```python
"""Percolation estimate of hopping resistance in a Miller-Abrahams network.

Result under test: bonds R = R0*exp(u) are added in order of increasing u;
the bond that first joins source and drain has exponent u_c. Then u_c is the
minimax exponent over all paths, and the full network resistance R_net obeys
  1/(sum of conductances over a cut) <= R_net <= (sum of R over a path),
with the cut and the path both supplied by the union-find run.
  u = 2 r/a + eps/kT,  eps = (|Ei| + |Ej| + |Ei-Ej|)/2,  R0 = kT/(e^2 gamma0)
r: distance (nm), a: decay length (nm), E: energy from chemical potential (meV).
Node 0 is the source, node 1 the drain, both at energy zero.
"""
import itertools
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree
from scipy.special import j0

KB = C.k / C.e * 1e3            # meV/K
DECAY = 8.0                     # nm
DOS = 2.0e-4                    # states per meV per nm^2
HALF_BAND = 8.0                 # meV
GAMMA0 = 1.0e12                 # 1/s
OXIDE = 2.0                     # nm
EPS_SI, EPS_OX = 11.7, 3.9      # relative permittivities
SITE_DENSITY = DOS * 2 * HALF_BAND


def make_sites(side, rng):
    n = round(SITE_DENSITY * side**2)
    return (rng.uniform(0, side, (n, 2)),
            rng.uniform(-HALF_BAND, HALF_BAND, n), side)


def near_bonds(sites, temp, decay=DECAY, u_cut=30.0):
    """Every bond with exponent below u_cut, found by a neighbour search."""
    xy, en, side = sites
    kt, n = KB * temp, len(en)
    i, j = cKDTree(xy).query_pairs(decay * u_cut / 2, output_type="ndarray").T
    dist = np.hypot(xy[i, 0] - xy[j, 0], xy[i, 1] - xy[j, 1])
    eps = (abs(en[i]) + abs(en[j]) + abs(en[i] - en[j])) / 2
    site = np.arange(n) + 2
    first = np.concatenate([i + 2, np.zeros(n, int), np.ones(n, int)])
    second = np.concatenate([j + 2, site, site])
    u = np.concatenate([2 * dist / decay + eps / kt,
                        2 * xy[:, 0] / decay + abs(en) / kt,
                        2 * (side - xy[:, 0]) / decay + abs(en) / kt])
    keep = u < u_cut
    return n + 2, first[keep], second[keep], u[keep]


def first_spanning(n_nodes, first, second, u):
    """Return critical bond, bonds examined, accepted bonds, source cluster."""
    order = np.argsort(u)
    parent, size = list(range(n_nodes)), [1] * n_nodes

    def find(k):
        while parent[k] != k:
            parent[k] = parent[parent[k]]
            k = parent[k]
        return k

    accepted = []
    triples = zip(order.tolist(), first[order].tolist(), second[order].tolist())
    for count, (bond, p, q) in enumerate(triples, 1):
        rp, rq = find(p), find(q)
        if rp == rq:
            continue
        accepted.append(bond)
        source, drain = find(0), find(1)
        if {rp, rq} == {source, drain}:
            cluster = np.array([find(k) == source for k in range(n_nodes)])
            return bond, count, accepted, cluster
        if size[rp] < size[rq]:
            rp, rq = rq, rp
        parent[rq] = rp
        size[rp] += size[rq]
    raise RuntimeError("no spanning cluster below the exponent cutoff")


def path_bonds(accepted, first, second):
    """Bonds of the source-drain path inside the accepted forest."""
    links = {}
    for b in accepted:
        p, q = int(first[b]), int(second[b])
        links.setdefault(p, []).append((q, b))
        links.setdefault(q, []).append((p, b))
    came, stack = {0: None}, [0]
    while stack:
        p = stack.pop()
        for q, b in links.get(p, []):
            if q not in came:
                came[q] = (p, b)
                stack.append(q)
    path, node = [], 1
    while came[node] is not None:
        node, b = came[node]
        path.append(b)
    return path


def dense_network(sites, temp):
    """All-pairs distances, node energies and exponents (max form of eps)."""
    xy, en, side = sites
    n = len(en) + 2
    dist = np.zeros((n, n))
    dist[2:, 2:] = np.linalg.norm(xy[:, None] - xy[None], axis=2)
    dist[0, 2:] = dist[2:, 0] = xy[:, 0]
    dist[1, 2:] = dist[2:, 1] = side - xy[:, 0]
    e = np.concatenate([[0.0, 0.0], en])
    eps = np.maximum(np.maximum(abs(e)[:, None], abs(e)[None]),
                     abs(e[:, None] - e[None]))
    u = 2 * dist / DECAY + eps / (KB * temp)
    np.fill_diagonal(u, np.inf)
    u[0, 1] = u[1, 0] = np.inf
    return dist, e, u


def network_resistance(conductance):
    """Source-drain resistance by subtraction-free star-mesh elimination."""
    g = conductance.copy()
    for k in range(len(g) - 1, 1, -1):
        row = g[k, :k].copy()
        total = row.sum()
        if total > 0:
            g[:k, :k] += np.outer(row / total, row)
    return 1 / g[0, 1]


def thermal_resistance(ei, ej, kt):
    return 8 * np.cosh(ei / 2 / kt) * np.cosh(ej / 2 / kt) * np.sinh(
        abs(ei - ej) / 2 / kt)


# Linear response of the hopping rate, by finite difference of the net rate.
def net_rate(ei, ej, mi, mj, kt):
    fi, fj = 1 / (np.exp((ei - mi) / kt) + 1), 1 / (np.exp((ej - mj) / kt) + 1)
    nb = 1 / np.expm1((ej - ei) / kt)
    return fi * (1 - fj) * nb - fj * (1 - fi) * (nb + 1)


for ei, ej in [(-1.0, 0.7), (0.4, 1.5), (-2.0, -0.3)]:
    kt, h = 0.36, 1e-4
    slope = (net_rate(ei + 0.3 * h, ej, h / 2, -h / 2, kt)
             - net_rate(ei - 0.3 * h, ej, -h / 2, h / 2, kt)) / (2 * h)
    assert abs(slope * kt * thermal_resistance(ei, ej, kt) - 1) < 1e-5
    cold = 0.01
    half_sum = (abs(ei) + abs(ej) + abs(ei - ej)) / 2
    assert abs(np.log(thermal_resistance(ei, ej, cold)) - half_sum / cold) < 1e-8

# Minimax and cut statements by enumeration; star-mesh against Kirchhoff.
rng = np.random.default_rng(11)
for _ in range(20):
    n = 7
    u = np.triu(rng.uniform(0, 10, (n, n)), 1)
    u = u + u.T
    u[0, 1] = u[1, 0] = np.inf
    a_idx, b_idx = np.triu_indices(n, 1)
    crit = first_spanning(n, a_idx, b_idx, u[a_idx, b_idx])[0]
    found = u[a_idx[crit], b_idx[crit]]
    inner = range(2, n)
    minimax = min(max(u[p, q] for p, q in zip((0,) + mid, mid + (1,)))
                  for m in range(1, n - 1)
                  for mid in itertools.permutations(inner, m))
    maximin = max(min(u[p, q] for p in (0,) + part
                      for q in range(1, n) if q not in part)
                  for m in range(n - 1)
                  for part in itertools.combinations(inner, m))
    assert found == minimax == maximin
    g = np.exp(-u / 5)
    np.fill_diagonal(g, 0)
    lap = np.diag(g.sum(axis=1)) - g
    free = [0] + list(inner)
    rhs = np.zeros(n - 1)
    rhs[0] = 1
    volt = np.linalg.solve(lap[np.ix_(free, free)], rhs)
    assert abs(network_resistance(g) / volt[0] - 1) < 1e-10


def analyse(sites, temp):
    """Percolation run, full network resistance and both bounds, in units R_c."""
    n, first, second, u = near_bonds(sites, temp, u_cut=30 if temp > 1.5 else 65)
    bond, count, accepted, cluster = first_spanning(n, first, second, u)
    uc = u[bond]
    dist, e, dense = dense_network(sites, temp)
    for mask, joined in [(dense <= uc + 1e-9, True), (dense < uc - 1e-9, False)]:
        label = connected_components(csr_matrix(mask), directed=False)[1]
        assert (label[0] == label[1]) == joined
    path = path_bonds(accepted, first, second)
    assert abs(u[path].max() - uc) < 1e-12
    crossing = dense[np.ix_(cluster, ~cluster)]
    assert crossing.min() > uc - 1e-9
    g = np.exp(uc - dense)
    r_net = network_resistance(g)
    upper = np.exp(u[path] - uc).sum()
    lower = 1 / np.exp(uc - crossing).sum()
    n_cut = int(np.isfinite(crossing).sum())
    assert 1 / n_cut <= lower * (1 + 1e-9) and upper <= len(path) * (1 + 1e-9)
    assert lower * (1 - 1e-9) <= r_net <= upper * (1 + 1e-9)
    return dict(uc=uc, count=count, ends=(int(first[bond]), int(second[bond])),
                r_net=r_net, upper=upper, lower=lower, steps=len(path),
                n_cut=n_cut, g=g, dense=dense, dist=dist, e=e)


T0 = 4.2
KT = KB * T0
R0 = C.k * T0 / (C.e**2 * GAMMA0)
rng = np.random.default_rng(2024)
small = [make_sites(400.0, rng) for _ in range(10)]
ex = analyse(small[0], T0)
RC = R0 * np.exp(ex["uc"])
p, q = ex["ends"]
n_nodes = len(ex["e"])
print(f"decay length {DECAY:.1f} nm, half band {HALF_BAND:.1f} meV")
print(f"density of states {DOS * 1e17:.2e} /(eV cm2)")
print(f"site density {SITE_DENSITY * 1e14:.2e} /cm2, "
      f"mean spacing {SITE_DENSITY**-0.5:.1f} nm")
print(f"T {T0} K, kT {KT:.4f} meV, gamma0 {GAMMA0:.1e} /s, R0 {R0:.1f} ohm")
print("-- one 400 nm square --")
print(f"sites {n_nodes - 2}, possible bonds {n_nodes * (n_nodes - 1) // 2 - 1}")
print(f"bonds examined up to spanning {ex['count']}")
print(f"critical exponent u_c {ex['uc']:.3f}")
print(f"critical bond nodes {p}, {q} (0 source, 1 drain)")
eps_c = max(abs(ex["e"][p]), abs(ex["e"][q]), abs(ex["e"][p] - ex["e"][q]))
print(f"its length {ex['dist'][p, q]:.2f} nm, energies "
      f"{ex['e'][p]:.3f}, {ex['e'][q]:.3f} meV")
print(f"its eps {eps_c:.3f} meV, 2r/a {2 * ex['dist'][p, q] / DECAY:.3f}, "
      f"eps/kT {eps_c / KT:.3f}")
print(f"R_c {RC / 1e9:.4f} Gohm")
print(f"network resistance {RC * ex['r_net'] / 1e9:.4f} Gohm, "
      f"R_net/R_c {ex['r_net']:.4f}")
print(f"cut bound {RC * ex['lower'] / 1e9:.4f} Gohm, "
      f"path bound {RC * ex['upper'] / 1e9:.4f} Gohm")
print(f"path bonds {ex['steps']}, cut bonds {ex['n_cut']}")

# Bonds far from the critical exponent hardly matter.
print("-- R/R_net: bonds above u_c+d deleted; below u_c-d shorted --")
for d in (0.0, 1.0, 2.0, 4.0):
    cut_g = np.where(ex["dense"] <= ex["uc"] + d + 1e-9, ex["g"], 0)
    short_g = np.where(ex["dense"] < ex["uc"] - d - 1e-9, 1e8 * ex["g"], ex["g"])
    deleted = network_resistance(cut_g) / ex["r_net"]
    shorted = network_resistance(short_g) / ex["r_net"]
    assert shorted <= 1 + 1e-9 and deleted >= 1 - 1e-9
    print(f"d {d:.0f}: deleted {deleted:.4f}, shorted {shorted:.4f}")
assert deleted / shorted < 1.5

print("-- ten 400 nm squares: ln(R_net/R_c) --")
relative = []
for temp in (4.2, 2.0, 1.0, 0.5):
    runs = [analyse(s, temp) for s in small]
    logs = np.log([r["r_net"] for r in runs])
    ucs = np.array([r["uc"] for r in runs])
    rms = np.sqrt(np.mean(logs**2))
    relative.append(rms / ucs.mean())
    print(f"T {temp} K: mean {logs.mean():.3f}, rms {rms:.3f}, "
          f"mean u_c {ucs.mean():.2f}, rms/u_c {relative[-1]:.4f}")
assert relative[-1] < relative[0] and relative[-1] < 0.1

# Temperature and decay-length scaling of u_c in larger samples.
large = [make_sites(1000.0, rng) for _ in range(12)]


def critical_exponents(temp, decay=DECAY):
    out = []
    for s in large:
        n, first, second, u = near_bonds(s, temp, decay)
        out.append(u[first_spanning(n, first, second, u)[0]])
    return np.array(out)


print(f"-- twelve 1000 nm squares, {len(large[0][1])} sites each --")
temps = np.array([4.2, 3.0, 2.0, 1.5])
table = np.array([critical_exponents(t) for t in temps])
for t, row in zip(temps, table):
    beta = row.mean()**3 * DOS * KB * t * DECAY**2
    typical = C.k * t / (C.e**2 * GAMMA0) * np.exp(row.mean())
    print(f"T {t} K: u_c {row.mean():.2f}, spread {row.std(ddof=1):.2f}, "
          f"beta {beta:.2f}, R {typical / 1e9:.3g} Gohm")
slopes = np.polyfit(np.log(temps), np.log(table), 1)[0]
print(f"d ln u_c/d ln T {slopes.mean():.3f} "
      f"+- {slopes.std(ddof=1) / np.sqrt(len(slopes)):.3f}")
# Tolerance covers the finite sample: a few percent in u_c over this range.
assert abs(slopes.mean() + 1 / 3) < 0.07
ratio = critical_exponents(T0, 6.0).mean() / table[0].mean()
predicted = (DECAY / 6.0)**(2 / 3)
print(f"u_c ratio for a = 6 nm to 8 nm {ratio:.3f}, scaling {predicted:.3f}")
assert abs(ratio / predicted - 1) < 0.05
print(f"largest hop energy kT*u_c at {T0} K {KT * table[0].mean():.2f} meV")
assert KT * table[0].mean() < HALF_BAND

# Effects left out of the model, for the 400 nm example.
COULOMB = C.e / (4 * np.pi * C.epsilon_0) * 1e12      # meV nm


def gated_interaction(r):
    total = EPS_SI + EPS_OX
    b = (EPS_SI - EPS_OX) / total
    m = np.arange(1, 80)
    images = ((1 - b) * b**(m - 1) / np.sqrt(r**2 + (2 * m * OXIDE)**2)).sum()
    return 2 * COULOMB / total * (1 / r - images)


def hankel_interaction(r):
    total = EPS_SI + EPS_OX

    def rest(k):
        t = np.tanh(k * OXIDE)
        return j0(k * r) * (t / (EPS_SI * t + EPS_OX) - 1 / total)
    value = quad(rest, 0, 20 / OXIDE, limit=1000, epsabs=1e-12, epsrel=1e-10)[0]
    return 2 * COULOMB * (1 / (total * r) + value)


near = abs(ex["dense"] - ex["uc"]) < 1
hop = ex["dist"][near].mean()
spacing = SITE_DENSITY**-0.5
for r in (spacing, hop):
    assert abs(gated_interaction(r) / hankel_interaction(r) - 1) < 1e-5
e = ex["e"]
resist = np.exp(2 * ex["dist"] / DECAY - ex["uc"]) * thermal_resistance(
    e[:, None], e[None], KT)
allowed = np.isfinite(ex["dense"])
full_g = np.zeros_like(resist)
full_g[allowed] = 1 / resist[allowed]
full_ratio = network_resistance(full_g) / ex["r_net"]
assert full_ratio <= 4
print("-- neglected effects at 4.2 K --")
print(f"full thermal factors: R changes by factor {full_ratio:.3f}")
print(f"mean length of bonds within 1 of u_c {hop:.1f} nm")
print(f"ln of (r/a)^2 at that mean length (not the shift in ln R) {2 * np.log(hop / DECAY):.2f}")
print(f"oxide {OXIDE:.1f} nm, permittivities {EPS_SI}, {EPS_OX}")
for name, r in (("mean spacing", spacing), ("that hop length", hop)):
    bare = 2 * COULOMB / (EPS_SI + EPS_OX) / r
    print(f"interaction at {name}: gated {gated_interaction(r):.3f}, "
          f"no gate {bare:.2f} meV")
edge = C.h / C.e**2 * np.exp(HALF_BAND / KT)
print(f"band-edge activation: resistance {edge / 1e9:.3g} Gohm, "
      f"R_net/that {RC * ex['r_net'] / edge:.2e}")
print(f"spin shift kT ln2 {KT * np.log(2):.3f} meV")
print(f"ohmic if bias well below kT/e {KT:.3f} mV")
print(f"current at 0.1 mV {1e-4 / (RC * ex['r_net']) * 1e15:.3g} fA")
print("every check passed")
```

Printed output:

```
decay length 8.0 nm, half band 8.0 meV
density of states 2.00e+13 /(eV cm2)
site density 3.20e+11 /cm2, mean spacing 17.7 nm
T 4.2 K, kT 0.3619 meV, gamma0 1.0e+12 /s, R0 2259.0 ohm
-- one 400 nm square --
sites 512, possible bonds 131840
bonds examined up to spanning 420
critical exponent u_c 13.794
critical bond nodes 38, 159 (0 source, 1 drain)
its length 22.75 nm, energies 2.934, 1.731 meV
its eps 2.934 meV, 2r/a 5.687, eps/kT 8.107
R_c 2.2116 Gohm
network resistance 1.4743 Gohm, R_net/R_c 0.6666
cut bound 0.1537 Gohm, path bound 5.5129 Gohm
path bonds 23, cut bonds 33287
-- R/R_net: bonds above u_c+d deleted; below u_c-d shorted --
d 0: deleted 3.1493, shorted 0.5630
d 1: deleted 1.4539, shorted 0.5939
d 2: deleted 1.4183, shorted 0.8414
d 4: deleted 1.0663, shorted 0.9845
-- ten 400 nm squares: ln(R_net/R_c) --
T 4.2 K: mean -0.647, rms 0.716, mean u_c 14.46, rms/u_c 0.0495
T 2.0 K: mean -0.337, rms 0.580, mean u_c 17.89, rms/u_c 0.0324
T 1.0 K: mean -0.181, rms 0.550, mean u_c 21.98, rms/u_c 0.0250
T 0.5 K: mean -0.085, rms 0.344, mean u_c 27.78, rms/u_c 0.0124
-- twelve 1000 nm squares, 3200 sites each --
T 4.2 K: u_c 14.57, spread 0.52, beta 14.34, R 4.82 Gohm
T 3.0 K: u_c 16.37, spread 0.56, beta 14.52, R 20.8 Gohm
T 2.0 K: u_c 18.19, spread 0.58, beta 13.27, R 85.1 Gohm
T 1.5 K: u_c 20.40, spread 0.86, beta 14.05, R 584 Gohm
d ln u_c/d ln T -0.317 +- 0.015
u_c ratio for a = 6 nm to 8 nm 1.204, scaling 1.211
largest hop energy kT*u_c at 4.2 K 5.27 meV
-- neglected effects at 4.2 K --
full thermal factors: R changes by factor 1.068
mean length of bonds within 1 of u_c 28.2 nm
ln of (r/a)^2 at that mean length (not the shift in ln R) 2.52
oxide 2.0 nm, permittivities 11.7, 3.9
interaction at mean spacing: gated 1.015, no gate 10.44 meV
interaction at that hop length: gated 0.308, no gate 6.54 meV
band-edge activation: resistance 1.03e+05 Gohm, R_net/that 1.44e-05
spin shift kT ln2 0.251 meV
ohmic if bias well below kT/e 0.362 mV
current at 0.1 mV 67.8 fA
every check passed
```
